\section*{Commensurate angles and the moir\'e cell of a twisted honeycomb bilayer}

\subsection*{1. Premises and conventions}

Two identical, rigid, flat honeycomb layers (model graphene) lie in parallel planes. Layer 1 is fixed. Layer 2 starts in register with layer 1 and is turned counterclockwise by $\theta$ about the normal through a common hexagon centre. The lattice constant $a$ is the length of a primitive translation, not the bond length.

Plane vectors are written as complex numbers, so that a rotation by $\theta$ is multiplication by $e^{i\theta}$. The scalar product of $x$ and $y$ is $\mathrm{Re}(\bar x y)$. With
\begin{equation}
\omega=e^{i\pi/3},\qquad \omega^2=\omega-1,\qquad \bar\omega=1-\omega,
\end{equation}
the primitive translations of layer 1 are $a_1=a$ and $a_2=a\omega$. Its lattice is $aE$, where
\begin{equation}
E=\{p+q\omega:\ p,q\ \text{integers}\}.
\end{equation}
The relation for $\omega^2$ shows that products of elements of $E$ stay in $E$. The relation for $\bar\omega$ shows the same for conjugates. The squared length
\begin{equation}
|p+q\omega|^2=p^2+pq+q^2 \label{norm}
\end{equation}
is an integer, and the squared length of a product is the product of the squared lengths.

A turn by $\pi/3$ about a hexagon centre maps the honeycomb onto itself. Angles that differ by $\pi/3$ therefore give the same structure, and $0<\theta<\pi/3$ covers all cases except perfect register.

\subsection*{2. Condition for a common period}

An in-plane translation $T$ is a symmetry of the bilayer if it is a symmetry of each layer. This requires $T\in aE$ for layer 1 and $T\in ae^{i\theta}E$ for layer 2. A nonzero common translation thus exists if and only if there are nonzero $x,y\in E$ with
\begin{equation}
x=e^{i\theta}y. \label{cond}
\end{equation}
One such translation suffices for a two-dimensional period: if $x$ satisfies the condition with $y$, then $\omega x$ satisfies it with $\omega y$, and $x$ and $\omega x$ are not parallel.

\subsection*{3. All commensurate angles}

Let \eqref{cond} hold. Then $e^{i\theta}=x/y=x\bar y/|y|^2$ has the form $p+q\omega$ with rational $p,q$. Define
\begin{equation}
w=1+\omega e^{-i\theta}.
\end{equation}
This number also has rational coefficients. It is the sum of two unit vectors at the angles $0$ and $\pi/3-\theta$, so it is nonzero and its argument is $\pi/6-\theta/2$. Since $\omega e^{-i\theta}$ has modulus 1, its conjugate is its inverse, and
\begin{equation}
\frac{\bar w}{w}=\frac{1+\bar\omega e^{i\theta}}{1+\omega e^{-i\theta}}=\bar\omega e^{i\theta}.
\end{equation}
Multiplying by $\omega$ gives $e^{i\theta}=\omega\bar w/w$. This ratio is unchanged when $w$ is multiplied by a positive rational number. Clear the denominators of $w$ and divide out the common integer factor. The result is $u=P+Q\omega$ with coprime integers $P,Q$.

The argument of $u$ lies between $0$ and $\pi/6$. A positive argument requires $Q>0$. The direction $\pi/6$ is that of $1+\omega$, for which $P=Q$, so an argument below $\pi/6$ requires $P>Q$. Put $Q=m$ and $P=m+r$:
\begin{equation}
u=(m+r)+m\omega,\qquad m,r\ge1,\qquad \gcd(m,r)=1. \label{u}
\end{equation}
The vector onto which the rotation carries $u$ is
\begin{equation}
v=e^{i\theta}u=\omega\bar u=m+(m+r)\omega. \label{v}
\end{equation}
Conversely, every pair in \eqref{u} gives $u,v\in E$ of equal length, with $v$ at an angle between $0$ and $\pi/3$ from $u$, and hence a commensurate rotation. A given $\theta$ fixes the direction of $u$, and a direction contains one coprime pair $P,Q>0$. Coprime pairs $(m,r)$ and commensurate angles in $0<\theta<\pi/3$ therefore correspond one to one.

From \eqref{norm},
\begin{equation}
S\equiv|u|^2=(m+r)^2+m(m+r)+m^2=3m^2+3mr+r^2. \label{S}
\end{equation}
Since $\mathrm{Re}\,\omega=1/2$, the scalar product is
\begin{align}
\mathrm{Re}(\bar u v)&=2m(m+r)+\tfrac12\left[(m+r)^2+m^2\right]\nonumber\\
&=3m^2+3mr+\tfrac12r^2 .
\end{align}
Division by $|u||v|=S$ gives the commensurate angles,
\begin{equation}
\boxed{\cos\theta=\frac{3m^2+3mr+r^2/2}{3m^2+3mr+r^2}} \label{cos}
\end{equation}

The half angle follows from the chord between $u$ and $v$:
\begin{equation}
v-u=r(\omega-1)=r\omega^2,\qquad |v-u|=r. \label{chord}
\end{equation}
Two vectors of length $\sqrt S$ at an angle $\theta$ have a chord $2\sqrt S\sin(\theta/2)$, so
\begin{equation}
\sin\frac\theta2=\frac{r}{2\sqrt S}. \label{half}
\end{equation}
At $r=1$ the right side falls as $m$ grows and tends to zero. This family therefore contains arbitrarily small angles.

The rotation itself, in the lattice basis, is
\begin{equation}
e^{i\theta}=\frac{v\bar u}{S}=\frac{m(3m+2r)+r(2m+r)\omega}{S}, \label{rot}
\end{equation}
obtained by multiplying $v$ by $\bar u=(2m+r)-m\omega$ and replacing $\omega^2$ by $\omega-1$.

\subsection*{4. The smallest common cell}

The vector $av$ is a common translation, but a shorter one may exist. To decide this, the common factors of $u$ and $v$ in $E$ are needed.

\textbf{Division in $E$.} The point of the plane farthest from the nearest element of $E$ is the centre of a unit triangle, at distance $1/\sqrt3<1$. For $x,y\in E$ with $y\ne0$, choose $s\in E$ nearest to $x/y$. The remainder $x-sy$ is then shorter than $y$. Euclid's algorithm consequently ends, and it yields a greatest common divisor $g$ of $u$ and $v$ as a combination of both. With $u=gu'$ and $v=gv'$ there are $\alpha,\beta\in E$ such that
\begin{equation}
\alpha u'+\beta v'=1. \label{bez}
\end{equation}

\textbf{All common translations.} Condition \eqref{cond} reads $u'x=v'y$, because $e^{i\theta}=v/u=v'/u'$. Multiply \eqref{bez} by $y$ and insert the condition:
\begin{equation}
y=\alpha u'y+\beta v'y=u'(\alpha y+\beta x)\equiv u's .
\end{equation}
Then $x=v's$ with $s\in E$. Conversely, each $s\in E$ gives a solution. The common translations form the lattice $av'E$, which is the lattice of layer 1 turned and stretched by $v'$. Its cell area is larger than the layer's cell area by the factor
\begin{equation}
\sigma=|v'|^2=\frac{S}{|g|^2}.
\end{equation}

\textbf{The divisor.} By \eqref{chord}, $g$ divides $r\omega^2$. It then divides $r$, since $\omega^2$ has an inverse in $E$. It also divides $u-r=m(1+\omega)$. Because $m$ and $r$ are coprime, there are integers $k,l$ with $km+lr=1$, and $g$ divides
\begin{equation}
km(1+\omega)+lr(1+\omega)=1+\omega .
\end{equation}
The squared length of $1+\omega$ is 3, so $|g|^2$ is 1 or 3. If it is 3, the cofactor has length 1 and is invertible, since its conjugate is its inverse. Then $1+\omega$ itself divides $u$ and $v$, and hence $r$. Writing $r=(1+\omega)z$ gives $r^2=3|z|^2$, so 3 divides $r$. Conversely, $3=(1+\omega)(1+\bar\omega)$. If 3 divides $r$, then $1+\omega$ divides $u=r+m(1+\omega)$ and $v=u+r\omega^2$. Therefore
\begin{equation}
\sigma=\begin{cases}3m^2+3mr+r^2, & 3\nmid r,\\[2pt] m^2+mr+r^2/3, & 3\mid r.\end{cases} \label{sigma}
\end{equation}

\textbf{Cell vectors.} One primitive vector is $T_1=av'$ and the other is $T_2=\omega T_1$. For $3\nmid r$ take $v'=v$:
\begin{align}
T_1&=m\,a_1+(m+r)\,a_2,\nonumber\\
T_2&=-(m+r)\,a_1+(2m+r)\,a_2 . \label{T}
\end{align}
For $3\mid r$ take $v'=v/(1+\omega)=v(2-\omega)/3$:
\begin{align}
T_1&=\left(m+\tfrac r3\right)a_1+\tfrac r3\,a_2,\nonumber\\
T_2&=-\tfrac r3\,a_1+\left(m+\tfrac{2r}3\right)a_2 .
\end{align}
In both cases the cell is a rhombus with side $L_c=a\sqrt\sigma$ and an angle of $\pi/3$.

\textbf{Atoms.} A primitive cell of one honeycomb layer holds 2 atoms. The common cell covers $\sigma$ such cells in each of two layers, so
\begin{equation}
N=4\sigma,\qquad \boxed{N=4(3m^2+3m+1)\quad\text{for } r=1.} \label{N}
\end{equation}

\textbf{Partner angles.} Reflection in the real axis maps $E$ onto itself and reverses a rotation. Combined with the $\pi/3$ symmetry, it shows that $\theta$ and $\pi/3-\theta$ have equal $\sigma$. If $3\nmid r$, the partner of $(m,r)$ is $(r,3m)$. To verify this, take $\sin\theta=\tfrac{\sqrt3}2r(2m+r)/S$ from \eqref{rot}. Then
\begin{equation}
\cos\left(\frac\pi3-\theta\right)=\frac{\tfrac32m^2+3mr+r^2}{S},
\end{equation}
which is \eqref{cos} with $m\to r$ and $r\to3m$. The quantity $S$ becomes $3S$ under this replacement, and the second line of \eqref{sigma} removes the factor 3.

\subsection*{5. Moir\'e period}

A moir\'e period can be defined at any $\theta$, commensurate or not. The material of layer 2 found at position $x$ was at $e^{-i\theta}x$ before the turn. The local offset between the layers is therefore
\begin{equation}
d(x)=x-e^{-i\theta}x\quad\text{modulo } aE .
\end{equation}
The moir\'e lattice is defined as the set of translations $T$ that leave $d$ unchanged modulo $aE$:
\begin{equation}
(1-e^{-i\theta})\,T\in aE .
\end{equation}
Its elements are those of $aE$ divided by the fixed number $1-e^{-i\theta}$. It is again a triangular lattice. With
\begin{equation}
|1-e^{-i\theta}|=|e^{i\theta/2}-e^{-i\theta/2}|=2\sin\frac\theta2
\end{equation}
its lattice constant is
\begin{equation}
\boxed{L=\frac{a}{2\sin(\theta/2)}} \label{L}
\end{equation}

A common translation has both $T$ and $e^{-i\theta}T$ in $aE$, so it belongs to the moir\'e lattice. The reverse need not hold. At a commensurate angle, \eqref{half} gives $L=a\sqrt S/r$, and the common cell contains
\begin{equation}
\frac{L_c^2}{L^2}=\frac{\sigma r^2}{S}=\begin{cases}r^2,&3\nmid r,\\ r^2/3,&3\mid r\end{cases}
\end{equation}
moir\'e cells. This number equals 1 for $r=1$ and is at least 3 for every other $r$. The moir\'e cell is thus the cell of the atomic structure exactly when $r=1$.

\subsection*{6. Separation of the Dirac cones}

In this section the layers are uncoupled. Each site carries one orbital of zero energy, and electrons hop between nearest neighbours with amplitude $-t$. The $B$ atom at $(a_1+a_2)/3$ has its neighbouring $A$ atoms at $0$, $a_1$ and $a_2$. For Bloch waves of wavevector $k$ in layer 1 the band energies are $\pm t|f|$ with
\begin{equation}
f(k)=1+e^{ik\cdot a_1}+e^{ik\cdot a_2}.
\end{equation}
At the real wavevector
\begin{equation}
K=\frac{4\pi}{3a}
\end{equation}
the two phases are $4\pi/3$ and $2\pi/3$. The three terms are then the cube roots of 1, and $f(K)=0$. To first order in $q=q_x+iq_y$,
\begin{equation}
f(K+q)=\frac{\sqrt3}{2}\,a\,e^{-i\pi/3}(q_x-iq_y),
\end{equation}
so the energies form a cone $\pm\tfrac{\sqrt3}2ta|q|$ with its apex at $K$.

The reciprocal lattice of layer 2 is turned by $\theta$ together with the layer. The corresponding apex lies at $e^{i\theta}K$, and the apices are separated by
\begin{equation}
\Delta=(e^{i\theta}-1)K,\qquad \boxed{k_\theta=|\Delta|=\frac{8\pi}{3a}\sin\frac\theta2=\frac{4\pi}{3L}} \label{k}
\end{equation}
The last form uses \eqref{L}.

This vector joins the centre of the moir\'e Brillouin zone to a corner. Take the moir\'e translations $M_1=a/(1-e^{-i\theta})$ and $M_2=\omega M_1$. Then
\begin{equation}
\Delta\cdot M_1=-\frac{4\pi}3,\qquad \Delta\cdot M_2=-\frac{2\pi}3 .
\end{equation}
These are the phases of $-K$ on $a_1$ and $a_2$. It remains to show that $K$ is a zone corner of layer 1. The vectors $G_\pm=K(1-e^{\pm2\pi i/3})$ have scalar products with $a_1,a_2$ of $(2\pi,0)$ for the upper sign and $(2\pi,2\pi)$ for the lower, so they span the reciprocal lattice. They have equal lengths and enclose $\pi/3$. Since $K-G_\pm=e^{\pm2\pi i/3}K$, the point $K$ is equally far from $0$, $G_+$ and $G_-$. It is the centre of an elementary triangle of the reciprocal lattice, which is a zone corner. By inversion, $-K$ is a corner as well. Multiplication by $1-e^{i\theta}$, a rotation combined with a scaling, carries the reciprocal lattice of layer 1 onto that of the moir\'e lattice, because $\mathrm{Re}\bigl[\overline{(1-e^{i\theta})G}\,T\bigr]=\mathrm{Re}\bigl[\bar G\,(1-e^{-i\theta})T\bigr]$. It carries the corner $-K$ to $\Delta$, which is therefore a corner of the moir\'e Brillouin zone.

\subsection*{7. Full filling}

Now let the electron bands be labelled by wavevectors in the moir\'e Brillouin zone, and let each band be fourfold degenerate, from two spins and two valleys. The moir\'e cell is a rhombus of area
\begin{equation}
A=L^2\sin\frac\pi3=\frac{\sqrt3}{2}L^2 .
\end{equation}
With periodic boundary conditions, a band without degeneracy has one state per cell. The carrier density that fills one initially empty fourfold band is $4/A$:
\begin{equation}
\boxed{n_s=\frac{8}{\sqrt3\,L^2}=\frac{8}{\sqrt3\,a^2}\left(2\sin\frac\theta2\right)^2} \label{ns}
\end{equation}

For small angles use $[2\sin(\theta/2)]^2=2(1-\cos\theta)$. The Taylor bounds $1-\theta^2/2\le\cos\theta\le1-\theta^2/2+\theta^4/4!$ give
\begin{equation}
\theta^2\left(1-\frac{\theta^2}{12}\right)\le\left(2\sin\frac\theta2\right)^2\le\theta^2 .
\end{equation}
Hence, with $\theta$ in radians,
\begin{equation}
n_s\simeq\frac{8\theta^2}{\sqrt3\,a^2}. \label{small}
\end{equation}
This form is an upper bound on $n_s$, and it exceeds $n_s$ by at most the fraction $\theta^2/12$ of its own value.

\subsection*{8. Illustration: the cell with $m=r=1$}

\textbf{Angle.} Equation \eqref{S} gives $S=7$, and \eqref{cos} gives
\begin{equation}
\cos\theta=\frac{3+3+1/2}{7}.
\end{equation}
The angle is 21.79 degrees.

\textbf{Cell.} Since 3 does not divide $r$, $\sigma=7$. The cell vectors \eqref{T} are $T_1=a_1+2a_2$ and $T_2=-2a_1+3a_2$. By \eqref{N} the cell holds 28 atoms.

\textbf{Direct count.} Equation \eqref{rot} becomes $e^{i\theta}=(5+3\omega)/7$. It carries the lattice point $p+q\omega$ to
\begin{equation}
\frac{(5p-3q)+(3p+8q)\omega}{7}.
\end{equation}
The image lies in $E$ if 7 divides both brackets. Three times the first bracket leaves the same remainder as $p-2q$, so the first condition is $p\equiv2q$ modulo 7. The second bracket is then congruent to $6q+8q=2\cdot7q$ and is divisible by 7. Each $q$ thus admits one $p$ modulo 7. One lattice point in 7 is carried onto a lattice point, which confirms $\sigma=7$.

\textbf{Lengths and density.} Assume a model lattice constant $a=$ 0.25 nm. Because $r=1$, the moir\'e cell and the common cell coincide, and $L=\sqrt7\,a$. The results for the model bilayer are:
\begin{itemize}
\item moir\'e period \eqref{L}: $L=$ 0.661 nm;
\item cone separation \eqref{k}: $k_\theta=$ 6.33 nm$^{-1}$;
\item density of four carriers per cell \eqref{ns}: $n_s=$ 10.6 nm$^{-2}$.
\end{itemize}
The small-angle form \eqref{small} gives 10.7 nm$^{-2}$, which is 1.2 percent above $n_s$.